# Phonon-Assisted Tunnelling Emission from a Deep Trap: The Field-Squared Law: test program

```python
"""Phonon-assisted tunnelling from a deep trap that is neutral once emptied.

Result under test: ln[e(F)/e(0)] = F^2 b^3 / (24 m), in atomic units.
F: field (force on the electron); m: mass along the field;
b: minus the logarithmic slope of the lattice weight W at the trap depth;
beta: 1/kT; omega: phonon energy; S: Huang-Rhys factor;
delta: energy below the local band edge at which the electron tunnels.
W is the thermal probability that the lattice supplies a given energy.
The Boltzmann balance b = beta is the special case depth = S*omega.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.optimize import minimize_scalar
from scipy.special import airy, ive

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9
FIELD_MV = const.physical_constants["atomic unit of electric field"][0] / 1e8
K_EV = const.k / const.e

# Rough gold-acceptor depth and silicon constants; the doping is chosen
depth_ev, gap_ev, permittivity = 0.55, 1.12, 11.7
mass_long, mass_trans = 0.92, 0.19
breakdown_mv, doping_cm3 = 0.4, 1e16
# Round model choices
omega_ev, huang_rhys = 0.05, 2.0
temperature, field_mv = 300.0, 0.2

depth, omega, gap = (v / HARTREE for v in (depth_ev, omega_ev, gap_ev))
beta = HARTREE / (K_EV * temperature)
field = field_mv / FIELD_MV
mass = 3 / (1 / mass_long + 2 / mass_trans)   # field along [111]


def log_weight(order, beta_, S):
    """Log probability of absorbing a net number 'order' of phonons."""
    half = beta_ * omega / 2
    z = S / np.sinh(half)
    return -S / np.tanh(half) - half * order + np.log(ive(order, z)) + z


def slope_formula(beta_, S, order=depth / omega):
    half = beta_ * omega / 2
    return beta_ / 2 + np.arcsinh(order * np.sinh(half) / S) / omega


def slope_numeric(beta_, S, order=depth / omega):
    h = 0.01
    return -(log_weight(order + h, beta_, S)
             - log_weight(order - h, beta_, S)) / (2 * h * omega)


def log_law(F, b, m):
    return F**2 * b**3 / (24 * m)


def density(E, F, m):
    """Local density of states per spin at the trap in a uniform field."""
    if F == 0:
        return m * np.sqrt(2 * m * np.maximum(E, 0)) / (2 * np.pi**2)
    alpha = (2 * m * F) ** (1 / 3)
    y = -alpha * E / F
    ai, aip, _, _ = airy(y)
    return m * alpha / (2 * np.pi) * (aip**2 - y * ai**2)


def energy_grid(F, b, m):
    scale = F / (2 * m * F) ** (1 / 3)
    low = -(4 * F**2 * b**2 / (8 * m) + 15 * scale)
    return np.linspace(low, 45 / b, 20001)


b = slope_formula(beta, huang_rhys)
b_num = slope_numeric(beta, huang_rhys)

# Lattice weight from diagonalized displaced oscillators
size = 140
ladder = np.diag(np.sqrt(np.arange(1, size)), 1)
shifted = np.diag(np.arange(size)) + np.sqrt(huang_rhys) * (ladder + ladder.T)
overlap2 = np.linalg.eigh(shifted)[1] ** 2    # [initial n, final n]
population = np.exp(-beta * omega * np.arange(size))
population /= population.sum()
for absorbed in (3, 7, 11):
    direct = sum(population[n] * overlap2[n, n - absorbed]
                 for n in range(absorbed, 60))
    bessel = np.exp(log_weight(absorbed, beta, huang_rhys))
    assert abs(direct / bessel - 1) < 1e-6

# Slope: leading large-order formula against differentiation of W
assert abs(b / b_num - 1) < 0.02
assert abs(slope_numeric(beta, 11.0, 11.0) / beta - 1) < 0.02
assert abs(slope_numeric(beta, 110.0, 110.0) / beta - 1) < 0.003
p0 = depth / omega
z0 = huang_rhys / np.sinh(beta * omega / 2)
curvature = 1 / (omega**2 * np.sqrt(p0**2 + z0**2))
h = 0.1
second = -(log_weight(p0 + h, beta, huang_rhys)
           - 2 * log_weight(p0, beta, huang_rhys)
           + log_weight(p0 - h, beta, huang_rhys)) / (h * omega) ** 2
assert abs(curvature / second - 1) < 0.08     # next order is about 1/(2p)


# Barrier action and balance, from quadrature of the decay constant
def action(delta, F, m, gap_=np.inf):
    def decay(x):
        u = max(delta - F * x, 0.0)
        return np.sqrt(2 * m * u * (1 - u / gap_))
    return 2 * quad(decay, 0, delta / F)[0]


def best_balance(gap_=np.inf):
    found = minimize_scalar(lambda d: action(d, field, mass, gap_) - b * d,
                            bounds=(1e-6, 0.4 / HARTREE), method="bounded",
                            options={"xatol": 1e-10})
    return found.x, -found.fun


delta = field**2 * b**2 / (8 * mass)
law = log_law(field, b, mass)
delta_num, gain_num = best_balance()
assert abs(delta_num / delta - 1) < 1e-3
assert abs(gain_num / law - 1) < 1e-6
action_here = action(delta, field, mass)
assert abs(action_here / (2 * b * delta / 3) - 1) < 1e-6
step = 0.02 * delta
bend = (action(delta + step, field, mass) - 2 * action_here
        + action(delta - step, field, mass)) / step**2
assert abs(bend * 2 * delta / b - 1) < 1e-3
width = np.sqrt(2 * delta / b)

# Tail of the Airy density of states against its tunnelling form
deep = 12 * field / (2 * mass * field) ** (1 / 3)
tail = mass * field / (16 * np.pi**2 * deep) * np.exp(
    -action(deep, field, mass))
assert abs(density(-deep, field, mass) / tail - 1) < 0.03

# Exponential weight: law and prefactor at weak and strong field
for f_mv in (0.05, 0.2, 0.6):
    F = f_mv / FIELD_MV
    E = energy_grid(F, b, mass)
    total = simpson(density(E, F, mass) * np.exp(-b * E), x=E)
    free = (mass / (2 * np.pi * b)) ** 1.5
    assert abs(total / (free * np.exp(log_law(F, b, mass))) - 1) < 1e-5


# Anisotropic mass: product of one-dimensional Airy integrals
def enhancement_1d(F, m):
    alpha = (2 * m * F) ** (1 / 3)
    E = energy_grid(F, b, m)
    total = simpson(alpha**2 / F * airy(-alpha * E / F)[0]**2
                    * np.exp(-b * E), x=E)
    return total / np.sqrt(m / (2 * np.pi * b))


axis_field = field / np.sqrt(3)
product = (enhancement_1d(axis_field, mass_long)
           * enhancement_1d(axis_field, mass_trans) ** 2)
assert abs(np.log(product) / law - 1) < 1e-4


# Vibronic rate with W smoothed over phonon number, log W not linearized
def integrand(E, F):
    weight = np.exp(log_weight((depth + E) / omega, beta, huang_rhys))
    return weight * density(E, F, mass)


def emission(F):
    if F == 0:
        s = np.linspace(0, np.sqrt(45 / b), 4001)
        return simpson(2 * s * integrand(s**2, 0), x=s)
    E = energy_grid(F, b, mass)
    E = np.linspace(max(E[0], -depth), E[-1], 20001)
    return simpson(integrand(E, F), x=E)


rate_zero = emission(0)
fields_mv = (0.05, 0.1, 0.2, 0.3)
full = {f: np.log(emission(f / FIELD_MV) / rate_zero) for f in fields_mv}
corrected = {}
for f in fields_mv:
    F = f / FIELD_MV
    d = F**2 * b_num**2 / (8 * mass)
    corrected[f] = (log_law(F, b_num, mass)
                    - curvature / 2 * (d**2 - d / b_num))
for f in (0.05, 0.1, 0.2):
    assert abs(full[f] / log_law(f / FIELD_MV, b, mass) - 1) < 0.10
    assert abs(full[f] - corrected[f]) < 0.03
power = np.log(full[0.2] / full[0.1]) / np.log(2)
assert 1.85 < power < 2.05


# A single sharp phonon mode samples the integral on a comb of energies
def comb_range(F):
    smooth = emission(F)
    logs = []
    for offset in np.arange(20) / 20:
        E = (np.arange(-10, 13) + offset) * omega
        logs.append(np.log(omega * integrand(E, F).sum() / smooth))
    return min(logs), max(logs)


comb_zero, comb_field = comb_range(0), comb_range(field)
assert np.ptp(comb_field) < 0.1 * np.ptp(comb_zero)

# Sizes of neglected effects
law_long, law_trans = (log_law(field, b, m) for m in (mass_long, mass_trans))
law_100 = np.log((np.exp(law_long) + 2 * np.exp(law_trans)) / 3)
two_band = best_balance(gap)[1]
path = delta / field
doping = doping_cm3 * (BOHR_NM * 1e-7) ** 3
field_change = 4 * np.pi * doping / permittivity * path / field
lowering = 2 * np.sqrt(field / permittivity)
top = minimize_scalar(lambda r: 1 / (permittivity * r) + field * r,
                      bounds=(1, 1000), method="bounded")
assert abs(top.fun / lowering - 1) < 1e-6
critical = np.sqrt(24 * mass / b**3)
limit = np.sqrt(8 * mass * depth) / b
assert delta < depth and field < limit

print(f"Trap depth (rough): {depth_ev:.2f} eV")
print(f"Phonon energy (chosen): {omega_ev:.3f} eV")
print(f"Huang-Rhys factor S (chosen): {huang_rhys:.1f}")
print(f"Phonon number p = depth/omega: {p0:.1f}")
print(f"Relaxation energy S*omega: {huang_rhys * omega_ev:.3f} eV")
print(f"Temperature: {temperature:.0f} K")
print(f"Field along [111]: {field_mv:.2f} MV/cm")
print(f"Silicon masses, long. and trans. (rough): "
      f"{mass_long:.2f}, {mass_trans:.2f} m_e")
print(f"Mass along [111]: {mass:.4f} m_e")
print(f"Inverse temperature beta: {beta / HARTREE:.2f} 1/eV")
print(f"Slope b, large-order formula: {b / HARTREE:.2f} 1/eV")
print(f"Slope b, differentiated W: {b_num / HARTREE:.2f} 1/eV")
print(f"Ratio b/beta: {b / beta:.3f}")
print(f"Saddle depth delta: {delta * HARTREE:.4f} eV")
print(f"Saddle width: {width * HARTREE:.4f} eV")
print(f"Tunnelling path: {path * BOHR_NM:.2f} nm")
print(f"Lattice gain b*delta: {b * delta:.3f}")
print(f"Tunnelling action: {action_here:.3f}")
print(f"Log enhancement, quadratic law: {law:.3f}")
print(f"Enhancement factor, quadratic law: {np.exp(law):.2f}")
print(f"Log enhancement, Boltzmann b=beta: "
      f"{log_law(field, beta, mass):.3f}")
print(f"Characteristic field: {critical * FIELD_MV:.4f} MV/cm "
      f"= {critical * FIELD_MV * 0.01:.6f} V/angstrom")
for f in fields_mv:
    print(f"F={f:.2f} MV/cm, log: law {log_law(f / FIELD_MV, b, mass):.3f}, "
          f"corrected {corrected[f]:.3f}, full {full[f]:.3f}")
print(f"Field power of full log, 0.1 to 0.2 MV/cm: {power:.3f}")
print(f"Slope change c: {curvature / HARTREE**2:.2f} 1/eV^2")
for S in (1.0, 4.0, 11.0):
    value = log_law(field, slope_formula(beta, S), mass)
    print(f"Quadratic-law log for S={S:.0f}: {value:.3f}")
for T in (250.0, 350.0):
    b_T = slope_formula(HARTREE / (K_EV * T), huang_rhys)
    print(f"Quadratic-law log at {T:.0f} K: {log_law(field, b_T, mass):.3f}")
print(f"Quadratic-law log, field along [100]: {law_100:.3f}")
print(f"Gap (rough): {gap_ev:.2f} eV")
print(f"Log enhancement, two-band barrier: {two_band:.3f}")
print(f"Doping (chosen): {doping_cm3:.0e} cm^-3")
print(f"Relative permittivity (rough): {permittivity:.1f}")
print(f"Field change along path: {100 * field_change:.3f} %")
print(f"Barrier lowering if core charged: {lowering * HARTREE:.4f} eV")
print(f"That lowering divided by kT: {lowering * beta:.2f}")
print(f"Breakdown field (rough): {breakdown_mv:.1f} MV/cm")
print(f"Field/breakdown: {field_mv / breakdown_mv:.2f}")
print(f"Field where constant-b delta = depth: {limit * FIELD_MV:.3f} MV/cm")
print(f"Sharp-mode log rate shift, zero field, sampled offsets: "
      f"{comb_zero[0]:.2f} to {comb_zero[1]:.2f}")
print(f"Sharp-mode log rate shift, {field_mv:.1f} MV/cm: "
      f"{comb_field[0]:.4f} to {comb_field[1]:.4f}")
print("OK")
```

It prints:

```
Trap depth (rough): 0.55 eV
Phonon energy (chosen): 0.050 eV
Huang-Rhys factor S (chosen): 2.0
Phonon number p = depth/omega: 11.0
Relaxation energy S*omega: 0.100 eV
Temperature: 300 K
Field along [111]: 0.20 MV/cm
Silicon masses, long. and trans. (rough): 0.92, 0.19 m_e
Mass along [111]: 0.2583 m_e
Inverse temperature beta: 38.68 1/eV
Slope b, large-order formula: 69.78 1/eV
Slope b, differentiated W: 70.66 1/eV
Ratio b/beta: 1.804
Saddle depth delta: 0.0718 eV
Saddle width: 0.0454 eV
Tunnelling path: 3.59 nm
Lattice gain b*delta: 5.012
Tunnelling action: 3.341
Log enhancement, quadratic law: 1.671
Enhancement factor, quadratic law: 5.32
Log enhancement, Boltzmann b=beta: 0.285
Characteristic field: 0.1547 MV/cm = 0.001547 V/angstrom
F=0.05 MV/cm, log: law 0.104, corrected 0.109, full 0.109
F=0.10 MV/cm, log: law 0.418, corrected 0.432, full 0.432
F=0.20 MV/cm, log: law 1.671, corrected 1.656, full 1.659
F=0.30 MV/cm, log: law 3.759, corrected 3.452, full 3.493
Field power of full log, 0.1 to 0.2 MV/cm: 1.942
Slope change c: 35.90 1/eV^2
Quadratic-law log for S=1: 2.867
Quadratic-law log for S=4: 0.877
Quadratic-law log for S=11: 0.285
Quadratic-law log at 250 K: 2.380
Quadratic-law log at 350 K: 1.242
Quadratic-law log, field along [100]: 1.945
Gap (rough): 1.12 eV
Log enhancement, two-band barrier: 1.742
Doping (chosen): 1e+16 cm^-3
Relative permittivity (rough): 11.7
Field change along path: 0.278 %
Barrier lowering if core charged: 0.0992 eV
That lowering divided by kT: 3.84
Breakdown field (rough): 0.4 MV/cm
Field/breakdown: 0.50
Field where constant-b delta = depth: 0.553 MV/cm
Sharp-mode log rate shift, zero field, sampled offsets: -1.51 to 0.62
Sharp-mode log rate shift, 0.2 MV/cm: -0.0000 to 0.0000
OK
```
